# How warm must a surface be to stay free of ammonium chloride?: a program that tests the result

```python
"""Onset of ammonium chloride condensation from NH3 and HCl gas.

Result under test, for NH4Cl(s) <-> NH3(g) + HCl(g):
    T_on = dH / (dS - R ln Q),   Q = p_NH3 * p_HCl / p0^2,   p0 = 1 bar
dH, dS: enthalpy and entropy of dissociation, held at their 298.15 K values.
The solid can form below T_on.  Energies are in J/mol, pressures in mbar.
Species data are rounded tabulated inputs.  The gas entropies and heat
capacities are checked by quantum chemistry and statistical mechanics.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq, minimize, minimize_scalar
from pyscf import gto, scf

R, kB, h = const.R, const.k, const.h
T0 = 298.15
P0 = 1000.0  # standard pressure, mbar

# Rounded tabulated inputs: formation enthalpy (kJ/mol), S and Cp (J/mol/K)
H_f = {"NH4Cl": -314.0, "NH3": -46.0, "HCl": -92.0}
S_0 = {"NH4Cl": 95.0, "NH3": 193.0, "HCl": 187.0}
C_p = {"NH4Cl": 84.0, "NH3": 35.0, "HCl": 29.0}


def reaction(table):
    return table["NH3"] + table["HCl"] - table["NH4Cl"]


dH = 1000.0 * reaction(H_f)
dS = reaction(S_0)
dCp = reaction(C_p)


def onset(p_a, p_b, enthalpy=dH, entropy=dS):
    return enthalpy / (entropy - R * np.log(p_a * p_b / P0**2))


p = 1.0
T_on = onset(p, p)
slope = dS - R * np.log((p / P0)**2)


# --- Total Gibbs energy of a closed mixture at fixed total pressure ---
def total_gibbs(solid, T, n_a, n_b, n_carrier):
    """Amounts in mol, chosen equal to the initial partial pressures in mbar.
    Zero of energy: the pure gases at standard pressure."""
    total_pressure = n_a + n_b + n_carrier
    gases = [n_a - solid, n_b - solid, n_carrier + 0.0 * solid]
    n_gas = sum(gases)
    G = -solid * (dH - T * dS)
    for n in gases:
        G = G + n * R * T * np.log(n * total_pressure / (n_gas * P0))
    return G


def onset_by_minimization(n_a, n_b, n_carrier):
    grid = np.concatenate(([0.0], np.geomspace(1e-5, 0.999, 500)))
    grid = grid * min(n_a, n_b)
    low, high = 300.0, 700.0
    for _ in range(40):
        mid = 0.5 * (low + high)
        if np.argmin(total_gibbs(grid, mid, n_a, n_b, n_carrier)) > 0:
            low = mid
        else:
            high = mid
    return 0.5 * (low + high)


# Smallest trial amount of solid is finite, which shifts the onset < 0.01 K
T_min_equal = onset_by_minimization(1.0, 1.0, 8.0)
T_min_diluted = onset_by_minimization(1.0, 1.0, 998.0)
T_min_unequal = onset_by_minimization(10.0, 0.1, 8.0)
T_min_richer = onset_by_minimization(5.0, 2.0, 20.0)
for found in (T_min_equal, T_min_diluted, T_min_unequal):
    assert abs(found - T_on) < 0.01
assert abs(T_min_richer - onset(5.0, 2.0)) < 0.01
assert abs(T_on - 440.0) < 1.0

# --- Cold wall: equilibrium pressure left after condensation ---
T_wall = 400.0
p_left = P0 * np.exp(-(dH - T_wall * dS) / (2 * R * T_wall))
best = minimize_scalar(total_gibbs, bounds=(1e-9, 1 - 1e-9),
                       args=(T_wall, 1.0, 1.0, 998.0), method="bounded",
                       options={"xatol": 1e-10})
condensed = best.x
p_left_min = (1 - condensed) * 1000.0 / (1000.0 - 2 * condensed)
assert abs(p_left_min / p_left - 1) < 1e-3

# --- Sensitivity to both pressures changing together ---
dT_dlnp = 2 * R * T_on**2 / dH
step = 0.02
T_up = onset_by_minimization(np.exp(step), np.exp(step), 8.0)
T_down = onset_by_minimization(np.exp(-step), np.exp(-step), 8.0)
assert abs((T_up - T_down) / (2 * step) / dT_dlnp - 1) < 0.01


# --- Heat capacity difference: integrate it and find the new onset ---
def onset_with_cp(delta_cp):
    def dG(T):
        H = dH + quad(lambda t: delta_cp, T0, T)[0]
        S = dS + quad(lambda t: delta_cp / t, T0, T)[0]
        return H - T * S + R * T * np.log((p / P0)**2)
    return brentq(dG, 350.0, 550.0)


dG_cp = dCp * ((T_on - T0) - T_on * np.log(T_on / T0))
shift_cp_estimate = dG_cp / slope
shift_cp = onset_with_cp(dCp) - T_on
shift_cp_double = onset_with_cp(2 * dCp) - T_on
assert abs(shift_cp - shift_cp_estimate) < 0.1
assert 0 < shift_cp_double < 10

# --- Small particles: surface energy cost of adding solid to a sphere ---
gamma = 0.1       # J/m^2, rough
density = 1500.0  # kg/m^3, rough
radius = 10e-9    # m
molar_mass = gto.M(atom="N 0 0 0; H 1 0 0; H 0 1 0; H 0 0 1; H -1 0 0; "
                   "Cl 0 0 4", verbose=0).atom_mass_list(isotope_avg=True)
V_m = 1e-3 * molar_mass.sum() / density
surface_cost = 2 * gamma * V_m / radius


def surface_energy(moles):
    r = (3 * moles * V_m / (4 * np.pi))**(1 / 3)
    return gamma * 4 * np.pi * r**2


n_particle = 4 * np.pi * radius**3 / (3 * V_m)
dn = 1e-4 * n_particle
cost_numeric = (surface_energy(n_particle + dn)
                - surface_energy(n_particle - dn)) / (2 * dn)
assert abs(cost_numeric / surface_cost - 1) < 1e-5
shift_particle = -surface_cost / slope

# --- Gas non-ideality, rough magnitude of second virial coefficient ---
# Each gas alone at its partial pressure.  Cross terms of the same size with
# 998 mbar of carrier would give about 0.1 K, still negligible.
virial = 2e-4  # m^3/mol, rough
shift_virial = 2 * virial * (p * 100.0) / slope
assert shift_virial < 0.01

# --- Input rounding: three entries, each up to half a unit off ---
err_H = onset(p, p, enthalpy=dH + 1500.0) - T_on
err_S = onset(p, p, entropy=dS - 1.5) - T_on
T_structure = 460.0  # K, rough temperature of the solid's structural change
assert T_on + err_H + err_S < T_structure


# --- Gas entropies and heat capacities from quantum chemistry ---
def run_rhf(atoms):
    mol = gto.M(atom=atoms, basis="6-31g*", unit="Angstrom", verbose=0)
    mf = scf.RHF(mol)
    mf.conv_tol = 1e-10
    mf.kernel()
    assert mf.converged
    return mf


def hcl_atoms(r):
    return [["H", (0, 0, 0)], ["Cl", (0, 0, r)]]


def nh3_atoms(q):
    atoms = [["N", (0, 0, 0)]]
    for k in range(3):
        a = 2 * np.pi * k / 3
        atoms.append(["H", (q[0] * np.cos(a), q[0] * np.sin(a), -q[1])])
    return atoms


def gas_properties(mf, symmetry_number, T):
    """Standard entropy and Cp: ideal gas, rigid rotor, harmonic vibrations."""
    mol = mf.mol
    m = mol.atom_mass_list(isotope_avg=True)
    x = mol.atom_coords()
    x = x - (m[:, None] * x).sum(axis=0) / m.sum()
    inertia = np.einsum("i,ij,ij->", m, x, x) * np.eye(3)
    inertia = inertia - np.einsum("i,ij,ik->jk", m, x, x)
    a0 = const.physical_constants["Bohr radius"][0]
    Eh = const.physical_constants["Hartree energy"][0]
    moments = np.linalg.eigvalsh(inertia) * const.atomic_mass * a0**2
    linear = len(m) == 2
    hess = mf.Hessian().kernel().transpose(0, 2, 1, 3)
    hess = hess.reshape(3 * len(m), 3 * len(m))
    w = np.repeat(m, 3)**-0.5
    n_vib = 3 * len(m) - (5 if linear else 6)
    eig = np.linalg.eigvalsh(hess * np.outer(w, w))[-n_vib:]
    assert np.all(eig > 0)
    omega = np.sqrt(eig * Eh / (a0**2 * const.atomic_mass))
    u = const.hbar * omega / (kB * T)
    mass = m.sum() * const.atomic_mass
    q_trans = (2 * np.pi * mass * kB * T / h**2)**1.5 * kB * T / 1e5
    rot = 8 * np.pi**2 * moments * kB * T / h**2
    if linear:
        q_rot, rot_heat = rot[-1] / symmetry_number, 1.0
    else:
        q_rot = np.sqrt(np.pi * np.prod(rot)) / symmetry_number
        rot_heat = 1.5
    S_vib = np.sum(u / np.expm1(u) - np.log1p(-np.exp(-u)))
    C_vib = np.sum(u**2 * np.exp(u) / np.expm1(u)**2)
    S = R * (np.log(q_trans) + 2.5 + np.log(q_rot) + rot_heat + S_vib)
    return S, R * (2.5 + rot_heat + C_vib)


r_hcl = minimize_scalar(lambda r: run_rhf(hcl_atoms(r)).e_tot,
                        bounds=(1.15, 1.40), method="bounded",
                        options={"xatol": 1e-4}).x
q_nh3 = minimize(lambda q: run_rhf(nh3_atoms(q)).e_tot, [0.93, 0.37],
                 method="Nelder-Mead",
                 options={"xatol": 2e-4, "fatol": 1e-8}).x
S_hcl, C_hcl = gas_properties(run_rhf(hcl_atoms(r_hcl)), 1, T0)
S_nh3, C_nh3 = gas_properties(run_rhf(nh3_atoms(q_nh3)), 3, T0)
# Tolerance: input rounding (0.5) plus error of harmonic RHF vibrations
for computed, tabulated in ((S_hcl, S_0["HCl"]), (S_nh3, S_0["NH3"]),
                            (C_hcl, C_p["HCl"]), (C_nh3, C_p["NH3"])):
    assert abs(computed - tabulated) < 1.5
T_on_computed_S = onset(p, p, entropy=S_hcl + S_nh3 - S_0["NH4Cl"])
assert abs(T_on_computed_S - T_on) < 4.0

print("INPUTS (rounded tabulated 298.15 K data)")
for name in H_f:
    print(f"{name}: Hf {H_f[name]:.0f} kJ/mol, S {S_0[name]:.0f} J/(mol K),"
          f" Cp {C_p[name]:.0f} J/(mol K)")
print(f"pressure of each gas: {p:.1f} mbar = {p*100/const.torr:.2f} Torr")
print("RESULT")
print(f"dissociation enthalpy: {dH/1000:.0f} kJ/mol")
print(f"dissociation entropy: {dS:.0f} J/(mol K)")
print(f"gas constant: {R:.4f} J/(mol K)")
print(f"pressure quotient Q: {(p/P0)**2:.1e}")
print(f"ln Q: {np.log((p/P0)**2):.3f}")
print(f"-R ln Q: {-R*np.log((p/P0)**2):.1f} J/(mol K)")
print(f"dS - R ln Q: {slope:.1f} J/(mol K)")
print(f"onset temperature: {T_on:.1f} K = {T_on-273.15:.0f} deg C")
print("ONSET FROM GIBBS ENERGY MINIMIZATION")
print(f"1 and 1 mbar, 8 mbar carrier: {T_min_equal:.2f} K")
print(f"1 and 1 mbar, 998 mbar carrier: {T_min_diluted:.2f} K")
print(f"10 mbar NH3 and 0.1 mbar HCl: {T_min_unequal:.2f} K")
print("OTHER PRESSURES AND A COLD WALL")
for q in (0.01, 0.1, 10.0):
    print(f"onset at {q:g} mbar of each gas: {onset(q, q):.0f} K")
print(f"dT/dln p, both pressures together: {dT_dlnp:.1f} K")
print(f"wall temperature: {T_wall:.0f} K")
print(f"equilibrium pressure of each gas at wall: {p_left:.3f} mbar")
print(f"same from minimization: {p_left_min:.3f} mbar")
print(f"condensed fraction, 998 mbar carrier: {100*condensed:.0f} %")
print("GAS DATA CHECK, RHF/6-31G(d), 298.15 K")
print(f"NH3: S {S_nh3:.1f}, Cp {C_nh3:.1f} J/(mol K)")
print(f"HCl: S {S_hcl:.1f}, Cp {C_hcl:.1f} J/(mol K)")
print(f"onset with computed gas entropies: {T_on_computed_S:.1f} K")
print("NEGLECTED EFFECTS ON THE ONSET")
print(f"heat capacity difference: {dCp:.0f} J/(mol K)")
print(f"its Gibbs energy change at onset: {dG_cp:.0f} J/mol")
print(f"its shift, estimate: {shift_cp_estimate:+.2f} K")
print(f"its shift, integrated: {shift_cp:+.2f} K")
print(f"shift with doubled difference: {shift_cp_double:+.2f} K")
print(f"particle radius: {radius*1e9:.0f} nm")
print(f"rough surface energy: {gamma:.1f} J/m^2")
print(f"rough solid density: {density/1000:.1f} g/cm^3")
print(f"molar volume: {V_m*1e6:.1f} cm^3/mol")
print(f"surface cost: {surface_cost:.0f} J/mol")
print(f"particle shift: {shift_particle:+.1f} K")
print(f"rough virial coefficient size: {virial*1e6:.0f} cm^3/mol")
print(f"non-ideality shift, each gas alone, size: {shift_virial:.0e} K")
print(f"enthalpy rounding, 1.5 kJ/mol: {err_H:.1f} K")
print(f"entropy rounding, 1.5 J/(mol K): {err_S:.1f} K")
print(f"rough structural change of solid: {T_structure:.0f} K")
print("every check passed")
```

Output:

```
INPUTS (rounded tabulated 298.15 K data)
NH4Cl: Hf -314 kJ/mol, S 95 J/(mol K), Cp 84 J/(mol K)
NH3: Hf -46 kJ/mol, S 193 J/(mol K), Cp 35 J/(mol K)
HCl: Hf -92 kJ/mol, S 187 J/(mol K), Cp 29 J/(mol K)
pressure of each gas: 1.0 mbar = 0.75 Torr
RESULT
dissociation enthalpy: 176 kJ/mol
dissociation entropy: 285 J/(mol K)
gas constant: 8.3145 J/(mol K)
pressure quotient Q: 1.0e-06
ln Q: -13.816
-R ln Q: 114.9 J/(mol K)
dS - R ln Q: 399.9 J/(mol K)
onset temperature: 440.1 K = 167 deg C
ONSET FROM GIBBS ENERGY MINIMIZATION
1 and 1 mbar, 8 mbar carrier: 440.14 K
1 and 1 mbar, 998 mbar carrier: 440.14 K
10 mbar NH3 and 0.1 mbar HCl: 440.14 K
OTHER PRESSURES AND A COLD WALL
onset at 0.01 mbar of each gas: 369 K
onset at 0.1 mbar of each gas: 402 K
onset at 10 mbar of each gas: 487 K
dT/dln p, both pressures together: 18.3 K
wall temperature: 400 K
equilibrium pressure of each gas at wall: 0.090 mbar
same from minimization: 0.090 mbar
condensed fraction, 998 mbar carrier: 91 %
GAS DATA CHECK, RHF/6-31G(d), 298.15 K
NH3: S 192.0, Cp 34.3 J/(mol K)
HCl: S 186.6, Cp 29.1 J/(mol K)
onset with computed gas entropies: 441.7 K
NEGLECTED EFFECTS ON THE ONSET
heat capacity difference: -20 J/(mol K)
its Gibbs energy change at onset: 589 J/mol
its shift, estimate: +1.47 K
its shift, integrated: +1.50 K
shift with doubled difference: +3.07 K
particle radius: 10 nm
rough surface energy: 0.1 J/m^2
rough solid density: 1.5 g/cm^3
molar volume: 35.7 cm^3/mol
surface cost: 713 J/mol
particle shift: -1.8 K
rough virial coefficient size: 200 cm^3/mol
non-ideality shift, each gas alone, size: 1e-04 K
enthalpy rounding, 1.5 kJ/mol: 3.8 K
entropy rounding, 1.5 J/(mol K): 1.7 K
rough structural change of solid: 460 K
every check passed
```
